# Ballistic emission through gold into Si(111) and Si(001)

**Q:** I inject electrons from a tunnelling tip through a gold film into silicon. I am told that free-electron gold predicts a much weaker current just above threshold on Si(111) than on Si(001). Both have the same kind of conduction band, so where could a difference come from?

**A:** From the direction in which the electrons must travel. Assume a flat, ordered interface, so that the wavevector parallel to it, $\mathbf K$, is conserved. An electron can then enter silicon only if its $\mathbf K$ lies near the projection of a conduction-band valley onto the interface plane.

Silicon has six valleys, at distance $k_0$ from the zone centre along the cube axes. With $k_0$ at 0.85 of the way to X and a lattice constant of 5.43 Å, $k_0=0.984$ Å$^{-1}$.

- On Si(001), two valleys lie along the surface normal and project to $K=0$. The other four project to $K_2=k_0=0.984$ Å$^{-1}$.
- On Si(111), every valley axis has a normal component $k_0/\sqrt3$, which leaves $K_1=k_0\sqrt{1-1/3}=0.803$ Å$^{-1}$ for all six.

Si(001) thus accepts electrons travelling straight ahead, and Si(111) does not. In free-electron gold at the barrier energy, $K_1$ corresponds to an angle of 38.6° from the normal.

**Q:** Why should the tip not supply electrons at 38.6°?

**A:** It does, but few of them. I use atomic units in the algebra. Let the vacuum barrier stand a height $W$ above the electron's energy. Motion parallel to the surface takes up energy $K^2/2$, so the decay constant $\kappa$ in the vacuum obeys

$$\frac{K^2}{2}-\frac{\kappa^2}{2}=-W,\qquad \kappa=\sqrt{\kappa_0^2+K^2},\qquad \kappa_0=\sqrt{2W}.$$

The transmitted probability falls as $e^{-2\kappa d}$ over a gap $d$. Relative to $K=0$ it is

$$P(K)=\exp\left[-2d\left(\sqrt{\kappa_0^2+K^2}-\kappa_0\right)\right].$$

For $W=4.5$ eV, $\kappa_0=1.087$ Å$^{-1}$. With $d=8$ Å this gives $P_1=0.0145$ at $K_1$ and $P_2=0.0023$ at $K_2$. Exact wave matching at a square barrier also contains a prefactor that depends on $K$. It gives 0.0137 and 0.0018, so the exponential is adequate at $K_1$ and about a third too large at $K_2$.

**Q:** Then Si(111) should lose by a factor of about seventy. Is that the prediction?

**A:** No, because the valleys do not collect equally well. Take one valley and let $\Delta=eV-\varphi$ be the excess of the tip energy over the Schottky barrier $\varphi$. At zero temperature its current is

$$I_v\propto\int_\varphi^{eV}dE\int d^2K\,P(K)\,T .$$

No velocity appears in the incident flux, because $v_z\,dk_z=dE$ at fixed $\mathbf K$.

For the transmission $T$ I assume that the wave amplitude and the current are continuous at the interface. With reflected amplitude $r$ and transmitted amplitude $\tau$,

$$1+r=\tau,\qquad v_{\rm Au}(1-r)=v_{\rm Si}\tau .$$

Here both $v$ are normal velocities. Substituting $r=\tau-1$ gives $\tau=2v_{\rm Au}/(v_{\rm Au}+v_{\rm Si})$, so

$$T=\frac{v_{\rm Si}}{v_{\rm Au}}\tau^2=\frac{4v_{\rm Au}v_{\rm Si}}{(v_{\rm Au}+v_{\rm Si})^2}\;\to\;\frac{4v_{\rm Si}}{v_{\rm Au}}$$

near threshold, where $v_{\rm Si}$ is small. The two valleys at $K=0$ share one incident wave, and how they do so needs a further assumption. I give each valley the amplitude $1+r$, so that at leading order the pair transmits twice as much as one valley. Other matchings that conserve current are possible: if the sum of two equal amplitudes equals $1+r$, the pair transmits only half as much as one valley.

Close to threshold $P$ and $v_{\rm Au}$ can be taken at the valley centre. What remains is the integral of $v_{\rm Si}$. Measure $\mathbf q$ from the valley minimum and let $w$ be the inverse mass tensor, so that $E-\varphi=\tfrac12\mathbf q^{T}w\mathbf q$ and $v_{\rm Si}=(w\mathbf q)_z$. At fixed $\mathbf K$, $dE=v_{\rm Si}\,dq_z$. Hence

$$\int dE\,d^2K\,v_{\rm Si}=\frac12\int_{\rm ellipsoid}v_{\rm Si}^2\,d^3q .$$

The factor ½ keeps the half of the ellipsoid that moves into the silicon.

Now set $\mathbf q=w^{-1/2}\mathbf s$. The ellipsoid becomes a sphere of radius $\sqrt{2\Delta}$, and the volume element gains $\sqrt{\det M}=m_t\sqrt{m_l}$, where $M=w^{-1}$. The velocity becomes $\mathbf b\cdot\mathbf s$, where $\mathbf b$ is the $z$ row of $w^{1/2}$ and $|\mathbf b|^2=w_{zz}$. Over a sphere of radius $S$, the integral of $(\mathbf b\cdot\mathbf s)^2$ is $|\mathbf b|^2\,4\pi S^5/15$. Therefore

$$\frac12\int v_{\rm Si}^2\,d^3q=\frac{2\pi}{15}\,m_t\sqrt{m_l}\;w_{zz}\,(2\Delta)^{5/2},$$

$$I_v\propto w_{zz}\,\frac{P(K_v)}{v_{\rm Au}(K_v)}\,\Delta^{5/2}.$$

A direct sum over a tilted ellipsoid gives 1.0001 times this closed form.

**Q:** What does $w_{zz}$ do for the two faces?

**A:** If the valley axis makes an angle $\alpha$ with the surface normal, $w_{zz}=\cos^2\alpha/m_l+\sin^2\alpha/m_t$. With $m_l=0.92$ and $m_t=0.19$:

- each central valley of Si(001) has $1/m_l=1.087$;
- each side valley of Si(001) has $1/m_t=5.263$;
- each valley of Si(111), with $\cos^2\alpha=1/3$, has 3.871.

The six values of $\cos^2\alpha$ add up to 2 for any surface normal, because the squared direction cosines along three perpendicular axes add up to 1 and each axis carries two valleys. The total weight is thus $2/m_l+4/m_t=23.23$ on both faces. With this velocity-matched transmission, silicon itself has no preference. That matching treats the silicon state as a single plane wave times an envelope. In an empirical-pseudopotential band structure the Bloch wave at the minimum has only 14% of its weight at the valley's own $\mathbf K$ on (001) and 35% on (111). For free-electron gold joined abruptly at a plane through the bond centres, the transmission is then 0.5 times the value above for the central valleys, 0.11 times for the side valleys, and 0.04 and 0.6 times for the two sets of three valleys on (111). The result depends on that form of $T$: for a constant $T$ the weight goes as $\sqrt{w_{zz}}$, the sums are 11.3 on (001) and 11.8 on (111), and the free-electron ratio found below drops from 0.19 to 0.08. The orientation enters through the angular supply $P$ and the gold velocity.

**Q:** Put the numbers together for free-electron gold.

**A:** Divide all gold velocities by the value $v_0$ at $K=0$. They are then cosines of the angles in gold: 0.782 at $K_1$ and 0.646 at $K_2$. At equal barrier height, vacuum gap and excess energy,

$$R=\frac{I_{111}}{I_{001}}=\frac{6(3.871)(0.01452)/0.782}{2(1.087)+4(5.263)(0.00233)/0.646}=\frac{0.431}{2.174+0.076}=0.19 .$$

With these assumptions the deficit is about a factor of five. Its size hangs on the matching of the two central valleys: if the pair transmits as much as one valley, $R=0.37$, and if half as much, 0.70, while a two-valley chain joined to gold by one bond of 0.5 to 4 eV gives 0.06 to 0.53. The deficit remains in all these cases, and also for an abrupt junction to pseudopotential silicon, which gives 0.08 to 0.24 depending on the plane of the cut. The value depends on the tip model: the exact square barrier gives 0.18, and a point tip, whose supply carries the surface density of states of gold and so cancels $1/v_{\rm Au}$, gives 0.15. The two central valleys supply 97% of the Si(001) current, although they hold less than a tenth of the silicon weight.

The onset voltage is the same on both faces, since all six minima lie at $\varphi$. The prediction concerns amplitude, and it persists above threshold: integrating the full transmission gives $R=0.20$ at 0.10 eV excess and 0.22 at 0.20 eV if the two central valleys share the wave as $T=4v_{\rm Au}v_{\rm Si}/(v_{\rm Au}+2v_{\rm Si})^2$ each, and about 0.18 at both energies if each is treated alone.

**Q:** What does the real band structure of gold change?

**A:** Suppose the film has (111) texture, so that [111] is the growth direction. Gold has a band gap along that direction at the energies concerned. A model that shows it has one $s$ orbital per atom and a hopping $t$ to the twelve neighbours:

$$E_b=-t\sum_{12}e^{i\mathbf k\cdot\mathbf R}.$$

Six neighbours lie in the same layer, three in the layer above and three below. Let $\boldsymbol\tau_j$ be the in-plane parts of the three upward bonds, $c$ the layer spacing, and $g=\sum_j e^{i\mathbf K\cdot\boldsymbol\tau_j}$. Multiplying out,

$$|g|^2=3+\sum_{j\neq l}e^{i\mathbf K\cdot(\boldsymbol\tau_j-\boldsymbol\tau_l)} .$$

The six differences are the six in-plane neighbour vectors, so the in-plane sum is $|g|^2-3$. The upward and downward bonds are complex conjugates and add to $2|g|\cos\theta$, with $\theta=k_zc+\arg g$. Thus

$$E_b=-t(|g|^2-3)-2t|g|\cos\theta .$$

For each $\mathbf K$ this is a simple chain of layers. Its highest energy, at $\cos\theta=-1$, is

$$E_{\max}=-t(|g|^2-3)+2t|g|=t\left[4-(|g|-1)^2\right].$$

At $K=0$, $|g|=3$ and $E_{\max}=0$. For a half-filled band the Fermi level lies at $0.914t$ on the $60^3$ mesh used here, which is 1.01 eV for $t=1.1$ eV. (The converged value is $0.918t$; it moves the disc radius below by 0.001 Å$^{-1}$ and leaves $R$ unchanged.) An electron 0.80 eV higher has $E_b=1.81$ eV, or $1.64t$, and finds no propagating state straight ahead.

**Q:** How far from the normal does the forbidden region extend, and does it block the oblique valleys too?

**A:** A state requires $E_b\le E_{\max}$, which means $|g|\le1+\sqrt{4-1.64}=2.54$. For small $K$, expanding the in-plane sum gives $|g|\approx3-K^2a_s^2/4$, where $a_s=2.885$ Å is the neighbour distance. Setting this equal to 2.54 gives $K\approx0.47$ Å$^{-1}$. The full expression gives 0.482 Å$^{-1}$.

The central silicon valleys are much narrower than this disc. Even 0.2 eV above threshold their radius is $\sqrt{2m_t\Delta}$, or 0.100 Å$^{-1}$. They are shut, provided $\mathbf K$ is conserved strictly. Between two lattices it is conserved only up to reciprocal vectors of both. With the shortest silicon vectors, the combination $\mathbf G_{\rm Si}-\mathbf G_{\rm Au}$ links the central valleys to open gold states with $K$ down to 0.88 Å$^{-1}$, where $P=0.007$ exceeds $P_2$. The next silicon vectors, of length 2.31 Å$^{-1}$, reach open states below 0.7 Å$^{-1}$ in about a third of grain orientations, down to the edge of the disc, where $P=0.19$. The model sets the amplitude of such processes to zero, which silicon does not guarantee: about four fifths of the Bloch wave of a central valley lies in the shortest silicon vectors.

There is also a lower limit, from $\cos\theta\le1$: $|g|\ge\sqrt{4-1.64}-1=0.54$. In the two symmetry directions of the gold layer, $|g|$ is about 1.8 at $K_1$ and 1.3 to 1.4 at $K_2$. Both lie inside the allowed range, so the oblique valleys stay open.

**Q:** Could electrons tunnel through the film inside the gap?

**A:** In the gap, $\cos\theta=-\cosh(\kappa_gc)$. At $K=0$ the chain equation becomes $E_b=-6t+6t\cosh(\kappa_gc)$, so

$$\cosh(\kappa_gc)=\frac{E_b/t+6}{6}=1.27,\qquad \kappa_g=0.307\ \text{Å}^{-1}.$$

The decay of transmission through finite stacks of layers gives the same value. For a 100 Å film the factor $e^{-2\kappa_gL}$ is about $10^{-27}$. Leakage would rival the side valleys only in a film of about 6 Å, an estimate that leaves out velocity factors. These numbers belong to a gap with no upper edge. A two-wave gap running from $-1$ eV to between 3 and 4.2 eV gives $\kappa_g=0.20$ to 0.25 Å$^{-1}$, a factor of $10^{-17}$ to $10^{-22}$ and a film of 8 to 10 Å, so leakage remains negligible at 100 Å.

**Q:** So in what sense does gold direct the electrons off-normal? You said that $\mathbf K$ is conserved.

**A:** Gold does not turn an electron with small $K$ into one with large $K$. It refuses the first and admits the second. The admitted electrons also travel obliquely in real space. The normal velocity is $\partial E_b/\partial k_z=2tc|g|\sin\theta$, which vanishes at the edge of the gap, where $\sin\theta=0$. Electrons just outside the forbidden disc therefore move almost parallel to the film.

Weighting the open states with $P(K)$ at the barrier energy gives:

| Gold model | Flux within 20° of normal | Mean angle |
|---|---|---|
| free electrons | 73% | 16° |
| (111) band | 0.3% | 53° |

With this weighting and the same total flux admitted at this energy, the share at any given open $K$ rises by a factor of 4.7, because the normal part no longer contributes to the total. The weighting overcounts states at the gap edge, where coupling from the vacuum vanishes. Including the surface density of states of gold, proportional to $\sin\theta/|g|$, changes the band row to 0.8% and 48° and makes the gain depend on $K$, about 11 at $K_1$.

**Q:** Does this make the two silicon faces equal?

**A:** Not by itself. The central term drops out of the denominator of $R$:

$$R=\frac{6(3.871)(0.01452)}{4(5.263)(0.00233)}\,\frac{v_2}{v_1}=6.9\times0.86=5.9 .$$

Here $v_2/v_1$ is the ratio of gold velocities at $K_2$ and $K_1$, averaged over the in-plane orientation of the grains. The predicted deficit of Si(111) has gone, and the inequality is now reversed. The size is uncertain by a factor of a few: the square-barrier prefactor gives 7.4, a point tip coupled to the surface density of states gives 3.8, and matching a terminated chain of layers instead of velocities moves the factor 0.86 between 0.6 and 1.1, depending on the interface bond. The silicon Bloch functions matter more: for free-electron gold the ratio of the oblique valleys alone is $6.9\times0.646/0.782=5.7$ with velocity matching, but 9 to 28 at an abrupt junction to pseudopotential silicon. Both faces depend on oblique electrons, and Si(111) needs the less oblique ones.

**Q:** Suppose my two faces give similar currents. What else is needed?

**A:** A broader angular distribution. As a simple description of elastic scattering, let a fraction $s$ of the admitted flux be spread uniformly over all open $\mathbf K$, while the rest keeps the tip's distribution:

| $s$ | $R$, free electrons | $R$, (111) band |
|---|---|---|
| 0 | 0.19 | 5.9 |
| 0.1 | 0.28 | 3.4 |
| 0.5 | 0.57 | 1.4 |
| 1 | 0.85 | 0.95 |

Both columns move towards one, reaching 0.85 and 0.95, because with velocity matching the total silicon weight is the same on the two faces; transmissions that differ from valley to valley move these limits away from one. The limits depend on how the scattered flux is spread: a share proportional to $1/v_z$ gives 0.72 and 0.82. The remaining differences at $s=1$ come from the gold velocities and, in the band case, from the missing central valleys. Similar currents are therefore compatible with the band explanation, but do not prove it: strong scattering in free-electron gold would give them too.

**Q:** Is there a measurement that separates the two?

**A:** Only when scattering is weak. Within this model, vary the vacuum gap. For $d=5$, 8 and 12 Å and no scattering, free-electron gold gives $R=0.73$, 0.19 and 0.02, while band gold gives 3.0, 5.9 and 15. The trends are opposite, and they stay so for a point tip, which gives 0.62, 0.15 and 0.02 against 1.9, 3.8 and 9.4. A wider gap narrows the tip distribution, which favours the central valleys if they are open. If they are closed, it favours $K_1$ over $K_2$.

The conditions are demanding. Both faces must be compared at the same gap and excess energy, and no more than a few percent of the flux may be scattered. At $s=0.1$ the band ratio for the three gaps is 2.5, 3.4 and 2.9. At $s=0.5$ it falls, 1.5, 1.4 and 1.2, as the free-electron ratio does, 0.81, 0.57 and 0.42. Where scattering is strong enough to make the currents similar, the direction of the trend no longer separates the two explanations. A 100 Å film at 300 K is outside the required range: the Drude mean free path of gold, about 380 Å, gives $s\approx0.24$ for free electrons and 0.38 for band gold, and hence $R=0.77$, 0.39 and 0.21 against 1.7, 1.7 and 1.35. Even 30 Å gives $s\approx0.08$ and 0.14, so the test needs a cooled sample or a still thinner film. The range is also limited in practice: going from 5 to 8 Å reduces the transmission at $K=0$ by $e^{2\kappa_0(3\,\text{Å})}$, about 700, and the flux summed over $\mathbf K$ at the barrier energy by about 1100 for free electrons and 2100 for band gold.

The barrier must be fitted separately for each face. At 0.10 eV excess, a barrier higher by 0.02 eV lowers the current by $(0.08/0.10)^{5/2}=0.57$ at zero temperature and by 0.66 at 300 K in the threshold law (0.58 to 0.60 and 0.66 to 0.69 with the full transmission), which could be mistaken for an orientation effect.

**Q:** How close are these parameters to a real gold contact on silicon?

**A:** The barrier of 0.80 eV, the silicon masses, the 8 Å gap and the 100 Å (10 nm) film are rough typical values. The one-band gold is cruder. It omits the $d$ states and the upper edge of the gap, and its forbidden disc at the Fermi level has a radius of 0.35 Å$^{-1}$, against roughly 0.2 Å$^{-1}$ in real gold. The angles in the first table are therefore indicative, and so are the gain of 4.7 and the band column of the second table: shrinking the disc at the barrier energy to 0.27 Å$^{-1}$, with the velocities unchanged, lowers the gain to 1.6 and $R$ to 2.3 at $s=0.1$ and 1.15 at $s=0.5$. The closing of the central valleys is safer against this crudeness, since it needs only a disc wider than about 0.1 Å$^{-1}$, but it also needs weak umklapp at the interface. Changing $t$ to 0.9 or 1.3 eV moves $R$ only between 6.1 and 5.8.

Conservation of $\mathbf K$ matters strongly: randomizing half the flux takes $R$ from 5.9 to 1.4. Loss along the longer oblique paths, with a mean free path of 150 Å, changes it only to 6.3. At 300 K, thermal smearing raises the current at 0.10 eV excess by a factor of 1.4 in the threshold law (1.3 to 1.5 with the full transmission), and image-force lowering at a doping of $10^{15}$ cm$^{-3}$ is 0.012 eV. In the threshold law the smearing and the shift of the barrier height act alike on the two faces. The image potential also raises the transmission, more so for the heavy normal mass of the central valleys: for a cutoff of 1 to 3 Å it lowers the free-electron $R$ by about a fifth at 0.10 eV excess and by nearly a half at 0.02 eV.

Texture matters as well. In grains whose normal is not [111], the forbidden disc is no longer centred on the surface normal. In the model $K=0$ stays inside it for tilts up to about 19° if scattering at steps is neglected, and the smaller disc of real gold allows less. Beyond that tilt this argument for closing the central valleys does not apply. The numerical output lists the remaining values.

## Values computed for the example and the checks

```
Lattice constants Au, Si: 4.08, 5.43 A
Si masses long., transv.: 0.92, 0.19 m_e
Valley position: 0.85 of Gamma-X
Barrier: 0.80 eV; vacuum barrier: 4.5 eV
Vacuum gap: 8.0 A; decay constant at K=0: 1.087 1/A
Free-electron gold Fermi energy: 5.52 eV
Valley K on Si(111): 0.803 1/A
Side-valley K on Si(001): 0.984 1/A
Free-electron angle for Si(111) valley: 38.6 deg
w_zz centre, side, (111): 1.087, 5.263, 3.871 1/m_e
Sum of w_zz on (001), (111): 23.227, 23.227 1/m_e
Vacuum filter P at (111), side K: 0.01452, 0.00233
Exact square-barrier ratios there: 0.01372, 0.00176
Valley integral, brute / closed form: 1.0001
Gold hopping: 1.1 eV; Fermi level / hopping: 0.914
L point below Fermi level: 1.01 eV
Gold gap radius at Fermi level: 0.345 1/A
Gold gap radius at barrier energy: 0.482 1/A
Central Si valley radius at 0.2 eV excess: 0.100 1/A
Gap decay constant, formula: 0.3072 1/A
Gap decay constant, layer stack: 0.3072 1/A
free gold: flux within 20 deg of normal: 0.7288
free gold: mean angle 15.7 deg, mean K 0.343 1/A
band gold: flux within 20 deg of normal: 0.0028
band gold: mean angle 52.6 deg, mean K 0.618 1/A
Gain of oblique flux share, band / free: 4.71
Threshold ratio I(111)/I(001), free gold: 0.192
Threshold ratio I(111)/I(001), band gold: 5.93
Ratio at 0.05 eV excess, free, band: 0.194, 6.30
Ratio at 0.10 eV excess, free, band: 0.200, 6.31
Ratio at 0.20 eV excess, free, band: 0.217, 6.20
Ratio for vacuum gap 5 A, free, band: 0.725, 2.98
Ratio for vacuum gap 8 A, free, band: 0.192, 5.93
Ratio for vacuum gap 12 A, free, band: 0.024, 14.82
Ratio, randomized fraction 0.1, free, band: 0.278, 3.40
Ratio, randomized fraction 0.5, free, band: 0.571, 1.43
Ratio, randomized fraction 1.0, free, band: 0.854, 0.95
Band ratio for hopping 0.9, 1.3 eV: 6.07, 5.84
Film: 100 A; mean free path: 150 A
Ratio with path loss, free, band: 0.161, 6.29
Leakage factor through gold gap: 2.1e-27
Film where leakage rivals side valleys: 6.2 A
Temperature: 300 K; thermal energy: 0.0259 eV
Thermal factor on current at 0.1 eV excess: 1.40
Donors: 1e+15 cm^-3; band bending: 0.5 eV
Image-force lowering: 0.0124 eV
```
